# Adiabatic and Nonadiabatic Nuclear-Mass Effects in One-Electron Atoms: test program

```python
# Result under test (atomic units, electron mass 1, nuclear mass M, eps = 1/M):
# Born-Huang matrix of a one-electron atom with total momentum P along z:
#   H = H0 + P^2/(2M) - eps*P*p_z + eps*T,  H0 = T + V,  T = p^2/2.
# Diagonal correction DBOC = eps*<T> = Z^2/(2 n^2 M): first-order reduced-mass shift.
# Nonadiabatic rest: E_n eps^2/(1+eps) - P^2/(2M(M+1)),  E_n = -Z^2/(2 n^2).
# Contact density rho(0) changes by -3*eps*rho(0) to first order (off-diagonal coupling); the DBOC of a
# finite nucleus changes by -3*eps times the size shift. A = -(r d/dr + 3/2).
import numpy as np
import sympy as sp
from sympy.physics.hydrogen import R_nl
from scipy.special import roots_laguerre, roots_legendre, eval_genlaguerre, gammaln
from scipy.linalg import eigh, block_diag
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy import constants as sc

# ---------- symbolic checks ----------
r = sp.symbols('r', positive=True)
ls, Zs = sp.symbols('l Z', positive=True)
kin = lambda g, l: -sp.diff(r*g, r, 2)/(2*r) + l*(l+1)*g/(2*r**2)
dil = lambda g: -(r*sp.diff(g, r) + sp.Rational(3, 2)*g)
f = sp.Function('f')(r)
ham = lambda g: kin(g, ls) - Zs*g/r
assert sp.simplify(sp.expand(kin(dil(f), ls) - dil(kin(f, ls)) + 2*kin(f, ls))) == 0
assert sp.simplify(sp.expand(ham(dil(f)) - dil(ham(f)) + kin(f, ls) + ham(f))) == 0
rint = lambda g: sp.integrate(sp.expand(g*r**2), (r, 0, sp.oo))
for n, l in [(1, 0), (2, 0), (2, 1), (3, 2)]:
    chi = R_nl(n, l, r, 1)
    En = -sp.Rational(1, 2*n*n)
    Tav = rint(chi*kin(chi, l))
    chi1 = dil(chi)
    assert sp.simplify(Tav + En) == 0
    res = kin(chi1, l) - chi1/r - En*chi1 + kin(chi, l) - Tav*chi
    assert sp.simplify(sp.expand(res*sp.exp(r/n))) == 0
    assert sp.simplify(rint(chi*chi1)) == 0
    assert sp.simplify(rint(chi1*kin(chi, l)) - En) == 0
t_k1 = lambda k: 4*np.sqrt(k)/(k+1)**2*np.exp((k-1)*np.log1p(-2/(k+1)))
for k in range(2, 6):
    direct = float(rint(R_nl(k, 0, r, 1)*kin(R_nl(1, 0, r, 1), 0)))
    assert abs(abs(direct) - t_k1(float(k))) < 1e-12
ks = np.arange(2.0, 200001.0)
E2_bound = np.sum(t_k1(ks)**2/(-0.5 + 0.5/ks**2))

# ---------- DBOC from its definition: overlap of displaced s orbitals ----------
def displaced_overlap(n, d):
    t, wt = roots_laguerre(10)
    eta, we = roots_legendre(10)
    xi = (1 + t*n/d)[:, None]
    ra, rb = d*(xi + eta)/2, d*(xi - eta)/2
    poly = (lambda s: 1 + 0*s) if n == 1 else (lambda s: 1 - s/2)
    integrand = poly(ra)*poly(rb)*(xi**2 - eta**2)
    return (wt @ integrand @ we)*np.exp(-d/n)*(n/d)*(d/2)**3*2/n**3
M_dboc = {}
for n in (1, 2):
    g = lambda d: 3*(1 - displaced_overlap(n, d))/d**2
    M_dboc[n] = (4*g(0.01) - g(0.02))/3     # leftover error is of order d^3
    assert abs(M_dboc[n] - 0.5/n**2) < 1e-6

# ---------- Laguerre basis, exponent not matched to any level ----------
NB = 30
x, w = roots_laguerre(45)
sw, idx = np.sqrt(w), np.arange(NB)
def shell(l, Z):
    c, a = 1.2*Z, 2*l + 2
    nrm = np.exp(0.5*(gammaln(idx+1) - gammaln(idx+a+1)))
    L = np.array([eval_genlaguerre(i, a, x) for i in idx])
    dL = np.array([-eval_genlaguerre(i-1, a+1, x) if i else 0*x for i in idx])
    h = nrm[:, None]*x**l*L*sw
    dg = (l + 1 - x/2)*h + nrm[:, None]*x**(l+1)*dL*sw
    S = (x*h) @ (x*h).T
    assert np.abs(S - np.eye(NB)).max() < 1e-9
    slope0 = c**1.5*nrm*(idx+1)*(idx+2)/2   # u'(0), used for l = 0 only
    return dict(S=S, V=-Z*c*(x*h) @ h.T, T=c*c/2*(dg @ dg.T + l*(l+1)*h @ h.T),
                h=h, dg=dg, c=c, slope0=slope0, l=l)
def solve(s, eps):
    return eigh((1+eps)*s['T'] + s['V'], s['S'])
def dz(up, lo):   # matrix of d/dz from l to l+1, m = 0
    l = lo['l']
    return lo['c']*(l+1)/np.sqrt((2*l+1)*(2*l+3))*(x*up['h']) @ (lo['dg'] - (l+1)*lo['h']).T
for Z in (1, 2):
    for n, l in [(1, 0), (2, 0), (2, 1), (3, 2)]:
        s = shell(l, Z); E, C = solve(s, 0.0); i = n - l - 1
        En = -Z*Z/(2*n*n); Tm = C.T @ s['T'] @ C; o = idx != i
        assert abs(E[i] - En) < 1e-10 and abs(Tm[i, i] + En) < 1e-9
        assert abs(np.sum(Tm[o, i]**2/(E[i] - E[o])) - En) < 1e-8
        for eps in (0.1, 0.01):
            rest = solve(s, eps)[0][i] - E[i] - eps*Tm[i, i]
            assert abs(rest - En*eps**2/(1+eps)) < 1e-9
sh = [shell(l, 1) for l in range(6)]
Es, Cs = solve(sh[0], 0.0); Ep, Cp = solve(sh[1], 0.0)
Ts = Cs.T @ sh[0]['T'] @ Cs
E2_total = np.sum(Ts[1:, 0]**2/(Es[0] - Es[1:]))
D = Cp.T @ dz(sh[1], sh[0]) @ Cs
assert abs(D[0, 1]) < 1e-9 and abs(D[0, 0]) > 0.1      # 2s-2p uncoupled, 1s-2p coupled
trk = []
for i in (0, 1):
    o = np.abs(Ep - Es[i]) > 1e-7
    trk.append(np.sum(D[o, i]**2/(Es[i] - Ep[o])))
    assert abs(trk[-1] + 0.5) < 1e-8
def moving(M, P):   # lowest level of the full matrix, phases i^l make it real
    H = block_diag(*[(1+1/M)*s['T'] + s['V'] + P*P/(2*M)*s['S'] for s in sh])
    for l in range(5):
        B = P/M*dz(sh[l+1], sh[l])
        H[(l+1)*NB:(l+2)*NB, l*NB:(l+1)*NB] = B
        H[l*NB:(l+1)*NB, (l+1)*NB:(l+2)*NB] = B.T
    return eigh(H, block_diag(*[s['S'] for s in sh]), eigvals_only=True)[0]
assert abs(moving(10.0, 0.5) - (0.25/22 - 0.5*10/11)) < 1e-10
def rho0(eps, i=0):
    return (sh[0]['slope0'] @ solve(sh[0], eps)[1][:, i])**2/(4*np.pi)
dln = [(rho0(1e-4, i) - rho0(-1e-4, i))/2e-4/rho0(0.0, i) for i in (0, 1)]
u0 = sh[0]['slope0'] @ Cs
dln_offdiag = 2*np.sum(u0[1:]*Ts[1:, 0]/(Es[0] - Es[1:]))/u0[0]
assert max(abs(v + 3) for v in dln) < 1e-5 and abs(dln_offdiag + 3) < 1e-6
assert abs(rho0(0.3) - 1.3**-3/np.pi) < 1e-9

# ---------- uniformly charged sphere of radius R, Z = 1, radial shooting ----------
def sphere(R, eps):
    def shoot(E):
        def rhs(q, y, inside):
            V = -(3 - q*q/R**2)/(2*R) if inside else -1/q
            return [y[1], 2*(V - E)*y[0]/(1+eps), y[0]**2, y[1]**2/2]
        run = lambda a, b, y, ins: solve_ivp(rhs, (a, b), y, args=(ins,), method='DOP853',
                                             rtol=1e-12, atol=1e-15).y[:, -1]
        out = run(R, 1.0, run(0.0, R, [0, 1, 0, 0], True), False)
        inn = run(25.0, 1.0, [1, -np.sqrt(-2*E/(1+eps)), 0, 0], False)
        return out, inn
    def wronski(E):
        a, b = shoot(E)
        return (a[1]*b[0] - a[0]*b[1])/np.hypot(b[0], b[1])
    E = brentq(wronski, -0.55, -0.35, xtol=1e-14, rtol=1e-14)
    a, b = shoot(E); s2 = (a[0]/b[0])**2
    return E, (a[3] - s2*b[3])/(a[2] - s2*b[2])
E0, T0 = sphere(0.5, 0.0)
rests = [sphere(0.5, e)[0] - E0 - e*T0 for e in (0.02, 0.01)]
assert abs(T0 + E0) > 0.01 and abs(rests[0]/rests[1] - 4) < 0.1
shift, ratio = [], []
for R in (0.01, 0.005):
    E, T = sphere(R, 0.0)
    shift.append((E + 0.5)/(2*np.pi/3*0.6*R*R*rho0(0.0)))
    ratio.append((T - 0.5)/(E + 0.5))
shift_x, ratio_x = 2*shift[1] - shift[0], 2*ratio[1] - ratio[0]  # error ~ R^2 ln R
assert abs(shift_x - 1) < 5e-3 and abs(ratio_x + 3) < 1e-2

# ---------- worked example ----------
pc = lambda k: sc.physical_constants[k][0]
M = pc('proton-electron mass ratio'); eps = 1/M
cm = pc('hartree-inverse meter relationship')/100
rp = pc('proton rms charge radius')/pc('Bohr radius')
Eex = solve(sh[0], eps)[0][0]; dboc = eps*Ts[0, 0]; rest = Eex - Es[0] - dboc
assert abs(rest + 0.5*eps**2/(1+eps)) < 1e-11
dboc2p = eps*Cp[:, 0] @ sh[1]['T'] @ Cp[:, 0]
rest2p = solve(sh[1], eps)[0][0] - Ep[0] - dboc2p
K = 1.5*sc.k*300/pc('Hartree energy'); P = np.sqrt(2*M*K)
trans = moving(M, P) - Eex - K
assert abs(trans + P*P/(2*M*(M+1))) < 1e-11
dE = 2*np.pi/3*rp**2*rho0(0.0)
dE_mu = 2*np.pi/3*rp**2*rho0(eps)
assert abs((dE_mu - dE)/(-3*eps*dE) - 1) < 3*eps
print(f"M*DBOC from displaced overlap, 1s = {M_dboc[1]:.6f}, 2s = {M_dboc[2]:.6f} hartree")
print(f"1s second-order sum, total = {E2_total:.6f} hartree")
print(f"  bound part = {E2_bound:.6f} hartree, share = {E2_bound/E2_total:.4f}")
print(f"  continuum part = {E2_total-E2_bound:.6f} hartree, share = {1-E2_bound/E2_total:.4f}")
print(f"  2s term alone = {t_k1(2.0)**2/(-0.375):.6f} hartree")
print(f"p_z second-order sum, 1s = {trk[0]:.6f}, 2s = {trk[1]:.6f} (electron mass)")
print(f"d ln rho(0)/d eps, 1s = {dln[0]:.5f}, 2s = {dln[1]:.5f}, off-diagonal sum = {dln_offdiag:.5f}")
print(f"sphere R = 0.5 bohr: E = {E0:.6f}, <T> = {T0:.6f} hartree")
print(f"  rest at eps 0.02 = {rests[0]:.4e}, 0.01 = {rests[1]:.4e} hartree, ratio = {rests[0]/rests[1]:.3f}")
print(f"sphere shift/leading formula, R 0.01: {shift[0]:.4f}, 0.005: {shift[1]:.4f}, R->0: {shift_x:.4f}")
print(f"change of <T>/shift, R 0.01: {ratio[0]:.4f}, 0.005: {ratio[1]:.4f}, R->0: {ratio_x:.4f}")
print(f"hydrogen: M = {M:.5f}, eps = {eps:.6e}, mu = {M/(M+1):.9f}")
print(f"1 hartree = {cm:.3f} cm^-1")
print(f"1s clamped = {Es[0]:.10f} hartree")
print(f"1s DBOC = {dboc:.6e} hartree = {dboc*cm:.4f} cm^-1")
print(f"1s adiabatic = {Es[0]+dboc:.10f} hartree")
print(f"1s exact, P = 0 = {Eex:.10f} hartree")
print(f"1s nonadiabatic = {rest:.4e} hartree = {rest*cm:.5f} cm^-1")
print(f"1s eps^2 term alone = {eps**2*E2_total:.4e} hartree")
print(f"share of mass shift given by DBOC = {dboc/(Eex-Es[0]):.6f}")
print(f"2p DBOC = {dboc2p:.6e}, nonadiabatic = {rest2p:.4e} hartree")
print(f"Lyman-alpha clamped = {(Ep[0]-Es[0])*cm:.3f} cm^-1")
print(f"  DBOC shift = {(dboc2p-dboc)*cm:.4f}, nonadiabatic = {(rest2p-rest)*cm:.5f} cm^-1")
print(f"300 K: P^2/2M = {K:.5e} hartree, P = {P:.4f} hbar/bohr")
print(f"  translational term = {trans:.4e} hartree, ratio to P = 0 rest = {trans/rest:.2f}")
print(f"rho(0) clamped = {rho0(0.0):.7f}, full = {rho0(eps):.7f} bohr^-3, 3 eps = {3*eps:.4e}")
print(f"proton rms radius = {rp:.4e} bohr")
print(f"size shift clamped = {dE:.4e} hartree")
print(f"  -3 eps term = {-3*eps*dE:.4e}, from full density = {dE_mu-dE:.4e} hartree")
for name, m in [("muonic H", pc('proton-muon mass ratio')), ("positronium", 1.0)]:
    e = 1/m; ex = solve(sh[0], e)[0][0]/Es[0]
    ad = round(1 + e*Ts[0, 0]/Es[0], 9) + 0.0
    assert abs(ex - m/(m+1)) < 1e-10
    print(f"{name}: mass ratio = {m:.4f}, eps = {e:.5f}")
    print(f"  E/E_clamped: adiabatic = {ad:.5f}, +eps^2 = {ad+e*e*E2_total/Es[0]:.5f}, exact = {ex:.5f}")
print("all assertions hold")
```

It prints:

```
M*DBOC from displaced overlap, 1s = 0.500000, 2s = 0.125000 hartree
1s second-order sum, total = -0.500000 hartree
  bound part = -0.168508 hartree, share = 0.3370
  continuum part = -0.331492 hartree, share = 0.6630
  2s term alone = -0.117055 hartree
p_z second-order sum, 1s = -0.500000, 2s = -0.500000 (electron mass)
d ln rho(0)/d eps, 1s = -3.00000, 2s = -3.00000, off-diagonal sum = -3.00000
sphere R = 0.5 bohr: E = -0.449735, <T> = 0.381023 hartree
  rest at eps 0.02 = -1.2266e-04, 0.01 = -3.0908e-05 hartree, ratio = 3.968
sphere shift/leading formula, R 0.01: 0.9872, 0.005: 0.9936, R->0: 1.0000
change of <T>/shift, R 0.01: -2.9869, 0.005: -2.9935, R->0: -3.0002
hydrogen: M = 1836.15267, eps = 5.446170e-04, mu = 0.999455679
1 hartree = 219474.631 cm^-1
1s clamped = -0.5000000000 hartree
1s DBOC = 2.723085e-04 hartree = 59.7648 cm^-1
1s adiabatic = -0.4997276915 hartree
1s exact, P = 0 = -0.4997278397 hartree
1s nonadiabatic = -1.4822e-07 hartree = -0.03253 cm^-1
1s eps^2 term alone = -1.4830e-07 hartree
share of mass shift given by DBOC = 1.000545
2p DBOC = 6.807713e-05, nonadiabatic = -3.7056e-08 hartree
Lyman-alpha clamped = 82302.987 cm^-1
  DBOC shift = -44.8236, nonadiabatic = 0.02440 cm^-1
300 K: P^2/2M = 1.42507e-03 hartree, P = 2.2876 hbar/bohr
  translational term = -7.7569e-07 hartree, ratio to P = 0 rest = 5.23
rho(0) clamped = 0.3183099, full = 0.3177904 bohr^-3, 3 eps = 1.6339e-03
proton rms radius = 1.5888e-05 bohr
size shift clamped = 1.6828e-10 hartree
  -3 eps term = -2.7495e-13, from full density = -2.7465e-13 hartree
muonic H: mass ratio = 8.8802, eps = 0.11261
  E/E_clamped: adiabatic = 0.88739, +eps^2 = 0.90007, exact = 0.89879
positronium: mass ratio = 1.0000, eps = 1.00000
  E/E_clamped: adiabatic = 0.00000, +eps^2 = 1.00000, exact = 0.50000
all assertions hold
```
